# Emitter Current Crowding under a Stripe: The Secant-Squared Law: test program

```python
# Result under test: under a stripe emitter with constant base sheet resistance
# and constant gain, the emitter current density is
#     J(x) = J0 / cos(z x / w)^2,   z tan z = T = R_s w i_B / (2 V_T),
# x   : distance from the line of zero lateral base current (0 <= x <= w)
# w   : distance from that line to the emitter edge at the base contact
# i_B : base current per unit stripe length entering at that edge
# R_s : base sheet resistance under the emitter;  V_T = k T / q
# The independent road is a resistor-diode ladder solved from Kirchhoff's laws.
# Internal units: cm, V, A, K.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq

q = const.e
temperature = 300.0
V_T = const.k * temperature / q
um = 1e-4

# Illustrative parameters for a silicon power transistor
R_s, beta = 5000.0, 100.0
w, length, base_thickness = 20 * um, 200 * um, 0.5 * um
I_B = 0.3e-3
mu_n, mu_p, n_i = 700.0, 300.0, 1e10
N_collector, v_sat, V_CE = 5e15, 1e7, 5.0
kappa, gap = 1.5, 1.12
junction_depth, R_metal = 1.0 * um, 0.03
N_valence, eps_r = 3e19, 11.7

N_base = 1 / (q * mu_p * R_s * base_thickness)
D_n = mu_n * V_T
J_sat = q * D_n * n_i**2 / (N_base * base_thickness) * (beta + 1) / beta


def crowding(i_b, width):
    """Return T, z and the density scale J* for edge-fed current i_b."""
    T = R_s * width * i_b / (2 * V_T)
    z = brentq(lambda s: s * np.sin(s) - T * np.cos(s), 1e-9, np.pi / 2,
               xtol=1e-14)
    return T, z, 2 * (beta + 1) * V_T / (R_s * width**2)


def edge_bias(i_b, width):
    T, z, J_star = crowding(i_b, width)
    return V_T * np.log1p(J_star * (z**2 + T**2) / J_sat)


def ladder(v_edge, width, cells=4000):
    """Solve the discrete network; return positions, J_E and i_B."""
    h = width / cells
    x = (np.arange(cells) + 0.5) * h
    right = np.ones(cells)
    right[-1] = 2.0                      # half a cell to the contact edge
    left = np.ones(cells)
    left[0] = 0.0                        # no lateral current at x = 0
    scale = R_s * h**2 / (V_T * (beta + 1))
    d = np.zeros(cells)                  # (local bias - edge bias) / V_T
    for _ in range(100):
        exponential = J_sat * np.exp(v_edge / V_T + d)
        d_right = np.append(d[1:], 0.0)
        d_left = np.insert(d[:-1], 0, 0.0)
        balance = (right * (d_right - d) - left * (d - d_left)
                   - scale * (exponential - J_sat))
        bands = np.zeros((3, cells))
        bands[0, 1:] = right[:-1]
        bands[1] = -right - left - scale * exponential
        bands[2, :-1] = left[1:]
        step = solve_banded((1, 1), bands, -balance)
        d += step
        if np.max(np.abs(step)) < 1e-7:
            break
    else:
        raise RuntimeError("ladder did not converge")
    J = J_sat * np.expm1(v_edge / V_T + d)
    return x, J, np.sum(J) * h / (beta + 1)


# Symbolic check of the differential equation and its starting values
xs, a_s = sp.symbols("x a", positive=True)
u_s = -2 * sp.log(sp.cos(a_s * xs))
assert sp.simplify(sp.diff(u_s, xs, 2) - 2 * a_s**2 * sp.exp(u_s)) == 0
assert u_s.subs(xs, 0) == 0 and sp.diff(u_s, xs).subs(xs, 0) == 0

# Ladder against the formula, from weak to strong crowding, and one-sided feed
i_B = I_B / (2 * length)
cases = [(0.1 * i_B, w), (i_B, w), (10 * i_B, w), (2 * i_B, 2 * w)]
worst_current, worst_profile = 0.0, 0.0
for i_case, width in cases:
    T_c, z_c, scale_c = crowding(i_case, width)
    x_c, J_c, i_net = ladder(edge_bias(i_case, width), width)
    J_formula = scale_c * z_c**2 / np.cos(z_c * x_c / width)**2
    worst_current = max(worst_current, abs(i_net / i_case - 1))
    worst_profile = max(worst_profile, np.max(np.abs(J_c / J_formula - 1)))
assert worst_current < 5e-4 and worst_profile < 5e-4

# Low-current base resistance of the two-sided stripe
r_formula = R_s * 2 * w / (12 * length)
i_small = 1e-6 / (2 * length)
v_small = edge_bias(i_small, w)
i_net = ladder(v_small, w)[2]
v_uniform = V_T * np.log1p((beta + 1) * i_net / (w * J_sat))
r_ladder = (v_small - v_uniform) / (2 * length * i_net)
assert abs(r_ladder / r_formula - 1) < 0.01


def ladder_ideality(i_b):
    v, dv = edge_bias(i_b, w), 0.02
    i_plus = ladder(v + dv * V_T, w)[2]
    i_minus = ladder(v - dv * V_T, w)[2]
    return 2 * dv / np.log(i_plus / i_minus)


T, z, J_star = crowding(i_B, w)
ideality = 2 * (1 + T) / (1 + T + z**2 / T)
ideality_ladder = ladder_ideality(i_B)
ideality_strong = ladder_ideality(100 * i_B)
assert abs(ideality_ladder / ideality - 1) < 2e-3
assert abs(ideality_strong - 2) < 0.01

# Saturation of the centre density at strong drive
J_centre_limit = J_star * (np.pi / 2)**2
J_centre_strong = ladder(edge_bias(100 * i_B, w), w)[1][0]
assert 0.97 < J_centre_strong / J_centre_limit < 1.0

# Worked example
J0, J_edge = J_star * z**2, J_star * (z**2 + T**2)
I_E = (beta + 1) * I_B
V_BE = edge_bias(i_B, w)
drop = -2 * V_T * np.log(np.cos(z))
w_eff = w * np.sin(z) * np.cos(z) / z
x_net, J_net, i_net = ladder(V_BE, w)
assert abs((beta + 1) * i_net / J_edge / w_eff - 1) < 5e-4


def injection(J_E):
    """Low-injection estimate of injected electrons / base doping."""
    J_C = J_E * beta / (beta + 1)
    return J_C * base_thickness / (q * D_n * N_base)


ratio_formula = (2 * beta * mu_p / mu_n * (base_thickness / w)**2
                 * (z**2 + T**2))
assert abs(ratio_formula / injection(J_edge) - 1) < 1e-9


# Modified model: injected carriers raise the base conductance and lower the
# gain; the base current density keeps its exponential law.
def modulation(J_ideal, active):
    y = injection(J_ideal)
    return active * (np.sqrt(1 + 4 * y) - 1) / 4


def modified(z0_squared, active):
    def slope(s, state):
        u, t = state
        m = modulation(J_star * z0_squared * np.exp(u), active)
        return [2 * t / (1 + m), z0_squared * np.exp(u)]
    return solve_ivp(slope, (0, 1), [0, 0], rtol=1e-9, atol=1e-11).y[:, -1]


def modified_result(active):
    z2 = brentq(lambda s: modified(s, active)[1] - T, 0.5 * z**2, T)
    u_edge = modified(z2, active)[0]
    densities = []
    for u in (0.0, u_edge):
        J_ideal = J_star * z2 * np.exp(u)
        m = modulation(J_ideal, active)
        densities.append(J_ideal * (beta / (1 + m) + 1) / (beta + 1))
    return densities


plain = modified_result(0.0)
assert abs(plain[0] / J0 - 1) < 1e-5 and abs(plain[1] / J_edge - 1) < 1e-5
mod_centre, mod_edge = modified_result(1.0)

# Self-heating: surface heat source on a thick silicon half-space
heat = V_CE * I_E / (2 * w * length)
half = length / 2
rise = 2 * heat / (np.pi * kappa) * (w * np.arcsinh(half / w)
                                    + half * np.arcsinh(w / half))


def heat_kernel(s):
    density = V_CE * J0 / np.cos(z * s)**2
    return density * (np.log(1 - s) + np.log(1 + s) - 2 * np.log(s))


delta_T = w / (np.pi * kappa) * (quad(heat_kernel, 0, 0.5)[0]
                                + quad(heat_kernel, 0.5, 1)[0])
bias_per_K = (gap + 3 * V_T - V_BE) / temperature
field = np.sqrt(2 * q * N_collector * V_CE
                / (eps_r * const.epsilon_0 / 100))

print("INPUTS (rough silicon power transistor)")
print(f"temperature {temperature:.0f} K; V_T {1e3*V_T:.3f} mV")
print(f"stripe width {2*w/um:.0f} um; length {length/um:.0f} um")
print(f"half-width w {w/um:.0f} um; base {base_thickness/um:.1f} um")
print(f"R_s {R_s:.0f} ohm/sq; gain {beta:.0f}")
print(f"total I_B {1e3*I_B:.2f} mA; I_E {1e3*I_E:.2f} mA")
print(f"i_B per side {1e3*i_B:.3f} mA/cm; V_CE {V_CE:.1f} V")
print(f"mobilities n, p: {mu_n:.0f}, {mu_p:.0f} cm2/Vs")
print(f"base doping from R_s {N_base:.3e} cm^-3")
print(f"n_i {n_i:.1e} cm^-3; J_sat {J_sat:.3e} A/cm2")
print("RESULTS")
print(f"T {T:.4f}; z {z:.4f} rad; J* {J_star:.2f} A/cm2")
print(f"J centre {J0:.1f}; J edge {J_edge:.1f} A/cm2")
print(f"mean J {I_E/(2*w*length):.1f} A/cm2")
print(f"edge/centre density ratio {J_edge/J0:.3f}")
print(f"lateral drop {1e3*drop:.2f} mV; V_BE at edge {V_BE:.4f} V")
print(f"effective width per side {w_eff/um:.2f} um")
print("x (um), J secant, J ladder (A/cm2), V(x)-V(0) (mV)")
for x_um in (2, 5, 10, 15, 19):
    c = np.cos(z * x_um * um / w)
    J_l = np.interp(x_um * um, x_net, J_net)
    print(f"{x_um:3d} {J0/c**2:8.1f} {J_l:8.1f} {-2e3*V_T*np.log(c):7.2f}")
print("SWEEP: I_B mA, T, z rad, edge/centre, w_eff/w, n/N edge")
for I_mA in (0.03, 0.1, 0.3, 1.0):
    T_i, z_i, S_i = crowding(I_mA * 1e-3 / (2 * length), w)
    J_i = S_i * (z_i**2 + T_i**2)
    print(f"{I_mA:.2f} {T_i:.4f} {z_i:.4f} {1/np.cos(z_i)**2:.3f} "
          f"{np.sin(2*z_i)/(2*z_i):.3f} {injection(J_i):.3f}")
T1, z1, S1 = crowding(2 * i_B, 2 * w)
print(f"one contact, same I_B: T {T1:.4f}; z {z1:.4f} rad")
print(f"one contact: edge/far-edge ratio {1/np.cos(z1)**2:.2f}")
print(f"low-current r_b: formula {r_formula:.2f} ohm")
print(f"low-current r_b: ladder {r_ladder:.2f} ohm")
print(f"ideality: formula {ideality:.4f}; ladder {ideality_ladder:.4f}")
print(f"ideality at 100 x I_B, ladder {ideality_strong:.4f}")
print(f"centre density limit {J_centre_limit:.1f} A/cm2")
print(f"centre at 100 x I_B, ladder {J_centre_strong:.1f} A/cm2")
print(f"worst ladder error: current {worst_current:.1e}")
print(f"worst ladder error: profile {worst_profile:.1e}")
print("NEGLECTED EFFECTS (estimates)")
print(f"injected/doping at edge {injection(J_edge):.3f}")
print(f"modulated base: J centre {mod_centre:.1f} A/cm2")
print(f"modulated base: J edge {mod_edge:.1f} A/cm2")
print(f"modulated base: edge/centre {mod_edge/mod_centre:.3f}")
J_kirk = q * v_sat * N_collector
print(f"push-out onset at v_sat {J_kirk:.0f} A/cm2; edge/onset {J_edge/J_kirk:.3f}")
print(f"centre heating, uniform source {rise:.2f} K")
print(f"centre minus edge temperature {delta_T:.3f} K")
print(f"equivalent bias difference, constant gap {1e3*bias_per_K*delta_T:.3f} mV")
print(f"flat long sidewalls at J edge/planar current {junction_depth/w_eff:.3f}")
metal_drop = R_metal * length / (2 * w) * I_E / 2
print(f"emitter metal drop along stripe {1e3*metal_drop:.2f} mV")
print(f"electron lateral drift at edge {T*base_thickness**2/w/um:.4f} um")
print(f"collector peak field {field/1e6:.3f} MV/cm")
print(f"base doping / valence-band density {N_base/N_valence:.4f}")
print("no test failed")
```

Printed output:

```
INPUTS (rough silicon power transistor)
temperature 300 K; V_T 25.852 mV
stripe width 40 um; length 200 um
half-width w 20 um; base 0.5 um
R_s 5000 ohm/sq; gain 100
total I_B 0.30 mA; I_E 30.30 mA
i_B per side 7.500 mA/cm; V_CE 5.0 V
mobilities n, p: 700, 300 cm2/Vs
base doping from R_s 8.322e+16 cm^-3
n_i 1.0e+10 cm^-3; J_sat 7.038e-11 A/cm2
RESULTS
T 1.4506; z 0.9777 rad; J* 261.11 A/cm2
J centre 249.6; J edge 799.0 A/cm2
mean J 378.7 A/cm2
edge/centre density ratio 3.201
lateral drop 30.08 mV; V_BE at edge 0.7771 V
effective width per side 9.48 um
x (um), J secant, J ladder (A/cm2), V(x)-V(0) (mV)
  2    252.0    252.0    0.25
  5    265.1    265.1    1.56
 10    320.2    320.2    6.44
 15    452.2    452.2   15.36
 19    696.2    696.2   26.52
SWEEP: I_B mA, T, z rad, edge/centre, w_eff/w, n/N edge
0.03 0.1451 0.3719 1.152 0.910 0.009
0.10 0.4835 0.6440 1.564 0.746 0.035
0.30 1.4506 0.9777 3.201 0.474 0.164
1.00 4.8352 1.3068 14.690 0.193 1.344
one contact, same I_B: T 5.8023; z 1.3433 rad
one contact: edge/far-edge ratio 19.66
low-current r_b: formula 83.33 ohm
low-current r_b: ladder 83.25 ohm
ideality: formula 1.5761; ladder 1.5761
ideality at 100 x I_B, ladder 2.0006
centre density limit 644.3 A/cm2
centre at 100 x I_B, ladder 635.5 A/cm2
worst ladder error: current 2.2e-06
worst ladder error: profile 3.3e-06
NEGLECTED EFFECTS (estimates)
injected/doping at edge 0.164
modulated base: J centre 246.6 A/cm2
modulated base: J edge 726.7 A/cm2
modulated base: edge/centre 2.946
push-out onset at v_sat 8011 A/cm2; edge/onset 0.100
centre heating, uniform source 5.31 K
centre minus edge temperature 0.473 K
equivalent bias difference, constant gap 0.663 mV
flat long sidewalls at J edge/planar current 0.105
emitter metal drop along stripe 2.27 mV
electron lateral drift at edge 0.0181 um
collector peak field 0.088 MV/cm
base doping / valence-band density 0.0028
no test failed
```
